# Linear Conduction Spin Splitting from CuPt Ordering in Zincblende Alloys: test program

```python
"""CuPt ordering and the conduction-band spin splitting linear in k.

Result under test: an s-like conduction doublet has no linear-k term in Td
symmetry; CuPt order (C3v) permits only H1 = alpha (n x k).sigma, with
alpha = alpha2 * eta^2 at small order parameter eta.
n: unit vector from anion to cation along the ordering axis [111].
Model: sp3s* nearest-neighbour tight binding with spin-orbit coupling, in a
cell of two anions and two cations. Cation classes 0 and 1 carry the signs
+1 and -1 of the composition wave. Energies in eV, lengths in nm.
The parameters are round model values in the rough regime of GaInP2.
"""
import itertools
import numpy as np
from scipy import constants as const

A_LAT = 0.565
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
N_AXIS = np.ones(3) / np.sqrt(3)
U1 = np.array([1, -1, 0]) / np.sqrt(2)
U2 = np.cross(N_AXIS, U1)
E_ANION = np.array([-8.3, 1.0, 1.0, 1.0, 8.4])     # s, px, py, pz, s*
E_CATION = np.array([-1.8, 4.1, 4.1, 4.1, 7.1])
V_SS, V_XX, V_XY = -6.2, 2.0, 4.7
V_SA_PC, V_PA_SC = 3.3, 6.0
V_EA_PC, V_PA_EC = 3.6, 4.2                        # e denotes s*
SO_ANION, SO_CATION = 0.07, 0.28                   # atomic p splittings
D_S = -0.3          # cation s-level modulation at eta = 1
D_HOP = 0.08        # relative hopping modulation at eta = 1
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
EPS = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    EPS[p] = np.linalg.det(np.eye(3)[list(p)])


def hopping(l):
    """Anion rows, cation columns, for a bond with direction signs l."""
    t = np.zeros((5, 5))
    t[0, 0] = V_SS
    t[0, 1:4] = l * V_SA_PC
    t[1:4, 0] = -l * V_PA_SC
    t[1:4, 1:4] = np.outer(l, l) * V_XY
    for i in range(1, 4):
        t[i, i] = V_XX
    t[4, 1:4] = l * V_EA_PC
    t[1:4, 4] = -l * V_PA_EC
    return t / 4


def bond_part(k, eta, u=None):
    """Hopping Hamiltonian, or its k-derivative along u if u is given."""
    h = np.zeros((20, 20), complex)
    for anion in (0, 1):
        for b, l in enumerate(BONDS):
            cation = anion if b == 0 else 1 - anion
            sign = 1 - 2 * cation
            d = l * A_LAT / 4
            f = np.exp(1j * np.dot(k, d)) * (1 + sign * eta * D_HOP)
            if u is not None:
                f = f * 1j * np.dot(u, d)
            r, c = 5 * anion, 10 + 5 * cation
            h[r:r + 5, c:c + 5] += f * hopping(l)
    return np.kron(h + h.conj().T, np.eye(2))


def hamiltonian(k, eta, soc=1.0, so_mod=0.0):
    h = bond_part(k, eta)
    for atom in range(4):
        sign = 0 if atom < 2 else (1 if atom == 2 else -1)
        levels = (E_ANION if atom < 2 else E_CATION).copy()
        levels[0] += sign * eta * D_S
        site = np.zeros((20, 20))
        o = 5 * atom
        site[o:o + 5, o:o + 5] = np.diag(levels)
        h += np.kron(site, np.eye(2))
        lam = soc * (SO_ANION if atom < 2 else SO_CATION) / 3
        lam *= 1 + sign * eta * so_mod
        for m in range(3):
            ang = np.zeros((20, 20), complex)
            ang[o + 1:o + 4, o + 1:o + 4] = -1j * EPS[m]
            h += lam * np.kron(ang, PAULI[m])
    return h


def spin_along(m):
    return np.kron(np.eye(20), np.einsum('i,ijk->jk', m, PAULI))


def doublet_alpha(states, eta, u):
    """Signed linear coefficient from the velocity projected on a doublet."""
    a = states.conj().T @ bond_part(np.zeros(3), eta, u) @ states
    s = states.conj().T @ spin_along(np.cross(N_AXIS, u)) @ states
    e = np.linalg.eigvalsh(a)
    return 0.5 * (e[1] - e[0]) * np.sign(np.trace(a @ s).real)


def conduction(eta, **kw):
    e, c = np.linalg.eigh(hamiltonian(np.zeros(3), eta, **kw))
    return e, c[:, 16:18]


def alpha(eta, u=U1, **kw):
    return doublet_alpha(conduction(eta, **kw)[1], eta, u)


def energies(k, eta):
    return np.linalg.eigvalsh(hamiltonian(k, eta))


def splitting(k, eta):
    e = energies(k, eta)
    return e[17] - e[16]


# ---- Symmetry: operations found from the atoms, invariants from averages
td = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        r = np.diag(signs) @ np.eye(3, dtype=int)[list(perm)]
        if {tuple(r @ b) for b in BONDS} == {tuple(b) for b in BONDS}:
            td.append(r)
sites = [np.array(v) for v in itertools.product(range(-2, 3), repeat=3)
         if sum(v) % 2 == 0]                       # fcc, units of a/2


def wave(v):
    return 1 if (int(sum(v)) // 2) % 2 == 0 else -1


c3v = [r for r in td if all(wave(r @ v) == wave(v) for v in sites)]
assert len(td) == 24 and len(c3v) == 6
assert all(np.allclose(r @ N_AXIS, N_AXIS) for r in c3v)


def projector(group):
    return sum(np.kron(r, np.linalg.det(r) * r) for r in group) / len(group)


def proper(group):
    return [r for r in group if np.linalg.det(r) > 0]


counts = [int(round(np.trace(projector(g))))
          for g in (td, proper(td), c3v, proper(c3v))]
assert counts == [0, 1, 1, 3]
form = np.array([np.cross(N_AXIS, e) for e in np.eye(3)]).ravel()
assert np.allclose(projector(c3v) @ form, form)

# ---- Disordered crystal: no linear term, cubic splitting
e0, s0 = conduction(0.0)
swap = np.kron(np.kron(np.eye(2), np.kron([[0, 1], [1, 0]], np.eye(5))),
               np.eye(2))
assert np.allclose(s0.conj().T @ swap @ s0, np.eye(2), atol=1e-9)
for axis in np.eye(3):
    v = s0.conj().T @ bond_part(np.zeros(3), 0.0, axis) @ s0
    assert np.max(abs(v)) < 1e-11
cubic_power = np.log2(splitting(0.1 * U1, 0) / splitting(0.05 * U1, 0))
assert abs(cubic_power - 3) < 0.05
gamma = splitting(0.05 * U1, 0) / 0.05**3

# ---- Ordered crystal: form of the linear term and its causes
ETA = 0.5
e_ord, s_ord = conduction(ETA)
alpha_ord = alpha(ETA)
assert abs(alpha_ord) > 1e-8
for phi in (0.4, 1.1, 2.0):
    u = np.cos(phi) * U1 + np.sin(phi) * U2
    assert np.isclose(alpha(ETA, u), alpha_ord, rtol=1e-6, atol=1e-12)
    a = s_ord.conj().T @ bond_part(np.zeros(3), ETA, u) @ s_ord
    upper = s_ord @ np.linalg.eigh(a)[1][:, 1]
    spin = np.array([(upper.conj() @ spin_along(m) @ upper).real
                     for m in (u, N_AXIS, np.cross(N_AXIS, u))])
    assert max(abs(spin[:2])) < 1e-6 and abs(spin[2]) > 0.5
k_small = 1e-3
assert np.isclose(splitting(k_small * U1, ETA) / (2 * k_small),
                  abs(alpha_ord), rtol=1e-2)
assert splitting(0.5 * N_AXIS, ETA) < 1e-10
assert np.isclose(alpha(-ETA), alpha_ord, rtol=1e-6)
assert abs(alpha(1.0, soc=0.0)) < 1e-11

# ---- Second-order formula against diagonalization
h0 = hamiltonian(np.zeros(3), 0.0)
w = hamiltonian(np.zeros(3), 1.0) - h0
v0 = bond_part(np.zeros(3), 0.0, U1)
v1 = bond_part(np.zeros(3), 1.0, U1) - v0
e_all, c_all = np.linalg.eigh(h0)
s = c_all[:, 16:18]
others = np.r_[0:16, 18:40]
c_oth = c_all[:, others]
green = (c_oth / (e_all[16] - e_all[others])) @ c_oth.conj().T
phi1 = green @ w @ s
phi2 = green @ w @ phi1
mix = s.conj().T @ v0 @ phi2
bond = s.conj().T @ v1 @ phi1
parts = [phi1.conj().T @ v0 @ phi1, mix + mix.conj().T,
         bond + bond.conj().T]
pauli_m = s.conj().T @ spin_along(np.cross(N_AXIS, U1)) @ s
channels = [0.5 * np.trace(x @ pauli_m).real for x in parts]
alpha2 = sum(channels)
scale = sum(abs(x) for x in channels)
assert np.max(abs(sum(parts) - alpha2 * pauli_m)) < 1e-6 * scale
assert abs(alpha(0.01) / 0.01**2 - alpha2) < 2e-3 * scale

# The L1 conduction doublet hands over its own linear term by its weight
l_states = c_all[:, 18:20]
assert np.allclose(l_states.conj().T @ swap @ l_states, -np.eye(2), atol=1e-9)
alpha_l = doublet_alpha(l_states, 0.0, U1)
chi = l_states @ (l_states.conj().T @ phi1)
weight = np.trace(chi.conj().T @ chi).real / 2
from_l1 = 0.5 * np.trace(chi.conj().T @ v0 @ chi @ pauli_m).real
assert abs(from_l1 - weight * alpha_l) < 1e-5 * scale

# ---- Worked example and neglected effects
HB2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18     # eV nm^2


def mass(u):
    k = 0.02
    rise = np.mean(energies(k * u, ETA)[16:18]) - np.mean(e_ord[16:18])
    return HB2M * k**2 / rise


density_cm3 = 1e17
k_f = (3 * np.pi**2 * density_cm3 * 1e-21)**(1 / 3)
m_perp, m_par = mass(U1), mass(N_AXIS)
kb = const.k / const.e
k_300 = np.sqrt(1.5 * kb * 300 * m_perp / HB2M)
mobility = 1000.0
broadening = const.hbar / (m_perp * const.m_e * mobility * 1e-4)
variants = np.array([BONDS[1], BONDS[2]]) / np.sqrt(3)
two_variants = np.linalg.norm(variants.mean(axis=0))
four_variants = np.linalg.norm(BONDS.mean(axis=0)) / np.sqrt(3)
hartree_bohr = (const.physical_constants['Hartree energy in eV'][0]
                * const.physical_constants['Bohr radius'][0] * 1e9)


def show(label, value, unit='', fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("operations in Td", len(td))
show("operations kept by CuPt order", len(c3v))
print("linear invariants Td, T, C3v, C3:", *counts)
show("lattice constant", A_LAT, "nm")
show("cation s modulation at eta=1", D_S, "eV")
show("relative hopping modulation at eta=1", D_HOP)
show("gap, eta=0", e0[16] - e0[15], "eV")
show("valence spin-orbit splitting, eta=0", e0[15] - e0[11], "eV")
show("L1c minus Gamma1c, eta=0", e0[18] - e0[16], "eV")
show("gap, eta=0.5", e_ord[16] - e_ord[15], "eV")
show("power of k in splitting, eta=0", cubic_power, fmt='.4f')
show("size of cubic coefficient gamma, eta=0", gamma * 1e3, "meV nm^3")
show("alpha2, inherited from L", channels[0] * 1e3, "meV nm")
show("alpha2, mixing of Gamma states", channels[1] * 1e3, "meV nm")
show("alpha2, velocity change from bond modulation", channels[2] * 1e3, "meV nm")
show("alpha2, total", alpha2 * 1e3, "meV nm")
show("alpha_L of L1c doublet", alpha_l * 1e3, "meV nm")
show("L1c weight divided by eta^2", weight)
show("part of alpha2 from L1c alone", from_l1 * 1e3, "meV nm")
for eta in (0.01, 0.1, 0.25, 0.5, 1.0):
    show(f"alpha/eta^2 at eta={eta}", alpha(eta) / eta**2 * 1e3, "meV nm")
show("alpha at eta=0.5", alpha_ord * 1e3, "meV nm")
show("alpha at eta=0.5", alpha_ord / hartree_bohr, "Hartree bohr")
# Unrealistic assignment: the Ga-like cation has the stronger coupling.
# With the In-like cation stronger, alpha stays positive and grows.
show("alpha at half order, cation spin-orbit +-40% at eta=1, Ga-like larger",
     alpha(ETA, so_mod=0.4) * 1e3, "meV nm")
show("electron density", density_cm3, "cm^-3")
show("Fermi wavevector", k_f, "nm^-1")
show("linear splitting at kF", 2 * abs(alpha_ord) * k_f * 1e3, "meV")
show("full splitting at kF along [1-10]",
     splitting(k_f * U1, ETA) * 1e3, "meV")
show("full splitting at kF along [11-2] axis",
     splitting(k_f * U2, ETA) * 1e3, "meV")
show("splitting at kF along [1-10], eta=0",
     splitting(k_f * U1, 0) * 1e3, "meV")
show("k where linear equals extrapolated cubic law, [1-10]",
     np.sqrt(2 * abs(alpha_ord) / gamma), "nm^-1")
show("mass perpendicular to n", m_perp, "m_e")
show("mass along n", m_par, "m_e")
show("Fermi energy, perpendicular mass", HB2M * k_f**2 / m_perp * 1e3, "meV")
show("thermal energy at 4 K", kb * 4 * 1e3, "meV")
show("thermal energy at 300 K", kb * 300 * 1e3, "meV")
show("thermal wavevector at 300 K", k_300, "nm^-1")
show("mobility assumed", mobility, "cm^2/Vs")
show("scattering broadening hbar/tau", broadening * 1e3, "meV")
show("linear term left by two equal variants", two_variants)
show("linear term left by four equal variants", four_variants)
print("checks complete")
```

Output:

```
operations in Td: 24
operations kept by CuPt order: 6
linear invariants Td, T, C3v, C3: 0 1 1 3
lattice constant: 0.565 nm
cation s modulation at eta=1: -0.3 eV
relative hopping modulation at eta=1: 0.08
gap, eta=0: 1.894 eV
valence spin-orbit splitting, eta=0: 0.1111 eV
L1c minus Gamma1c, eta=0: 0.3342 eV
gap, eta=0.5: 1.866 eV
power of k in splitting, eta=0: 2.9953
size of cubic coefficient gamma, eta=0: 3.343 meV nm^3
alpha2, inherited from L: 3.085 meV nm
alpha2, mixing of Gamma states: 0.9722 meV nm
alpha2, velocity change from bond modulation: -0.5106 meV nm
alpha2, total: 3.547 meV nm
alpha_L of L1c doublet: 12.8 meV nm
L1c weight divided by eta^2: 0.2652
part of alpha2 from L1c alone: 3.396 meV nm
alpha/eta^2 at eta=0.01: 3.546 meV nm
alpha/eta^2 at eta=0.1: 3.517 meV nm
alpha/eta^2 at eta=0.25: 3.369 meV nm
alpha/eta^2 at eta=0.5: 2.939 meV nm
alpha/eta^2 at eta=1.0: 1.985 meV nm
alpha at eta=0.5: 0.7348 meV nm
alpha at eta=0.5: 0.0005103 Hartree bohr
alpha at half order, cation spin-orbit +-40% at eta=1, Ga-like larger: -0.1044 meV nm
electron density: 1e+17 cm^-3
Fermi wavevector: 0.1436 nm^-1
linear splitting at kF: 0.211 meV
full splitting at kF along [1-10]: 0.2085 meV
full splitting at kF along [11-2] axis: 0.2084 meV
splitting at kF along [1-10], eta=0: 0.009819 meV
k where linear equals extrapolated cubic law, [1-10]: 0.663 nm^-1
mass perpendicular to n: 0.1644 m_e
mass along n: 0.1654 m_e
Fermi energy, perpendicular mass: 4.778 meV
thermal energy at 4 K: 0.3447 meV
thermal energy at 300 K: 25.85 meV
thermal wavevector at 300 K: 0.4091 nm^-1
mobility assumed: 1000 cm^2/Vs
scattering broadening hbar/tau: 7.042 meV
linear term left by two equal variants: 0.5774
linear term left by four equal variants: 0
checks complete
```
